# Geometric Phase Analysis of a Lattice Image: Recovery and Error Analysis: a program that tests the result

```python
"""Geometric phase analysis of a synthetic lattice image.

Result under test: if lattice sites R are moved to R + U(R), the phase of the
image harmonic g is P_g = -2 pi g.u(r), where u(r) = U(r - u(r)) belongs to the
deformed position r. Two noncollinear g (rows of G) give
u = -inverse(G) P / (2 pi), after phase unwrapping.
Lengths are in nm, g in cycles/nm, phases in rad. The Gaussian filter has
real-space standard deviation filter_width; image spots have spot_width.
The first array axis is x and the second is y; the origin is the image centre.
"""
import numpy as np

TWO_PI = 2 * np.pi
cell_edge = 0.51
pixel = 0.04
size = 1024
spot_width = 0.06
filter_width = 0.60
margin = 80
bump_amplitude = np.array([0.30, 0.10])
bump_width = 6.0

G = np.array([[np.sqrt(2), 1.0], [-np.sqrt(2), 1.0]]) / cell_edge
G_inverse = np.linalg.inv(G)
a1, a2 = G_inverse[:, 0], G_inverse[:, 1]

axis = (np.arange(size) - size // 2) * pixel
X, Y = np.meshgrid(axis, axis, indexing="ij")
freq = np.fft.fftfreq(size, pixel)
KX, KY = np.meshgrid(freq, freq, indexing="ij")
inner = (slice(margin, size - margin), slice(margin, size - margin))
positions = np.stack([X[inner], Y[inner]], axis=-1)

n1, n2 = np.meshgrid(np.arange(-115, 116), np.arange(-115, 116), indexing="ij")
n1, n2 = n1.ravel(), n2.ravel()
sites = n1[:, None] * a1 + n2[:, None] * a2
keep = np.max(np.abs(sites), axis=1) < size * pixel / 2 + 1.2
sites, n1 = sites[keep], n1[keep]


def bump(points):
    """Known displacement as a function of the original position."""
    radius2 = np.sum(points**2, axis=-1)
    return np.exp(-radius2 / (2 * bump_width**2))[..., None] * bump_amplitude


def render(atoms):
    """Sum of identical Gaussian spots centred on the atoms."""
    offsets = np.arange(-9, 10)
    nearest = np.rint(atoms / pixel).astype(int) + size // 2
    index = nearest[:, :, None] + offsets
    distance = (index - size // 2) * pixel - atoms[:, :, None]
    spot = np.exp(-distance**2 / (2 * spot_width**2))
    spot = spot * ((index >= 0) & (index < size))
    index = np.clip(index, 0, size - 1)
    flat = index[:, 0, :, None] * size + index[:, 1, None, :]
    weight = spot[:, 0, :, None] * spot[:, 1, None, :]
    total = np.bincount(flat.ravel(), weights=weight.ravel(),
                        minlength=size * size)
    return total.reshape(size, size)


def demodulate(image_transform, g):
    """Isolate one reflection and remove its carrier wave."""
    mask = np.exp(-2 * np.pi**2 * filter_width**2
                  * ((KX - g[0])**2 + (KY - g[1])**2))
    carrier = np.exp(-1j * TWO_PI * (g[0] * X + g[1] * Y))
    return np.fft.ifft2(image_transform * mask) * carrier


def wrap(phase):
    return (phase + np.pi) % TWO_PI - np.pi


def unwrap_plane(phase, first_axis=0):
    return np.unwrap(np.unwrap(phase, axis=first_axis), axis=1 - first_axis)


def residues(phase):
    """Counterclockwise winding number of every pixel loop."""
    step_x = wrap(np.diff(phase, axis=0))
    step_y = wrap(np.diff(phase, axis=1))
    loop = step_x[:, :-1] + step_y[1:, :] - step_x[:, 1:] - step_y[:-1, :]
    return np.rint(loop / TWO_PI).astype(int)


def wrapped_phases(image, reflections):
    transform = np.fft.fft2(image)
    return [np.angle(demodulate(transform, g)[inner]) for g in reflections]


def invert_phases(phases, reflections):
    stacked = np.stack(phases, axis=-1)
    return -stacked @ np.linalg.inv(reflections).T / TWO_PI


def recover(wrapped, reflections):
    phases = []
    for phase in wrapped:
        smooth = unwrap_plane(phase)
        phases.append(smooth - TWO_PI * np.rint(smooth[0, 0] / TWO_PI))
    return phases, invert_phases(phases, reflections)


def rms(vectors):
    return np.sqrt(np.mean(np.sum(vectors**2, axis=-1)))


def largest(vectors):
    return np.max(np.sqrt(np.sum(vectors**2, axis=-1)))


# Main image, and the true field solved at deformed positions.
image = render(sites + bump(sites))
u_true = np.zeros_like(positions)
for _ in range(20):
    u_true = bump(positions - u_true)
assert largest(u_true - bump(positions - u_true)) < 1e-12

wrapped = wrapped_phases(image, G)
phases, u_found = recover(wrapped, G)
error = u_found - u_true
assert largest(error) < 0.005
residue_count = sum(np.count_nonzero(residues(p)) for p in wrapped)
assert residue_count == 0
for phase in wrapped:
    path_change = unwrap_plane(phase, 0) - unwrap_plane(phase, 1)
    assert np.max(np.abs(path_change)) < 1e-8

# The Fourier mask must agree with a direct local Gaussian average.
i, j, reach = 600, 480, 100
window = (slice(i - reach, i + reach + 1), slice(j - reach, j + reach + 1))
dx, dy = X[window] - X[i, j], Y[window] - Y[i, j]
local_kernel = (pixel**2 / (TWO_PI * filter_width**2)
                * np.exp(-(dx**2 + dy**2) / (2 * filter_width**2)))
transform = np.fft.fft2(image)
for g in G:
    direct = np.sum(local_kernel * image[window]
                    * np.exp(-1j * TWO_PI * (g[0] * X[window] + g[1] * Y[window])))
    filtered = demodulate(transform, g)[i, j]
    assert abs(direct - filtered) < 1e-6 * abs(direct)

# Filter bias predicted from first and second derivatives of the true phase.
bias_phases = []
for g in G:
    phi = -TWO_PI * (u_true @ g)
    qx, qy = np.gradient(phi, pixel)
    cxx, cxy = np.gradient(qx, pixel)
    cyy = np.gradient(qy, pixel, axis=1)
    bias_phases.append(filter_width**2 / 2 * (cxx + cyy) - filter_width**4 / 2
                       * (qx**2 * cxx + 2 * qx * qy * cxy + qy**2 * cyy))
bias = invert_phases(bias_phases, G)
assert rms(error - bias) < 0.25 * rms(error)

# Treating the result as a function of original position is a larger error.
position_error = u_found - bump(positions)
assert rms(position_error) > 1.5 * rms(error)

# One pixel where both phases have wrapped.
pi_, pj_ = size // 2 + 50 - margin, size // 2 + 25 - margin
wrapped_pair = np.array([p[pi_, pj_] for p in wrapped])
phase_pair = np.array([p[pi_, pj_] for p in phases])
u_without_unwrap = -G_inverse @ wrapped_pair / TWO_PI
assert np.linalg.norm(u_without_unwrap - u_true[pi_, pj_]) > 0.1

# Dislocation with Burgers vector a1; its branch cut lies along -a1.
relative = sites - np.array([0.05, -0.03])
angle = np.angle((relative[:, 0] + 1j * relative[:, 1])
                 * np.exp(-1j * np.arctan2(a1[1], a1[0])))
dislocated = render(sites + angle[:, None] / TWO_PI * a1)
defect_phases = wrapped_phases(dislocated, G)
winding = [int(np.sum(residues(p))) for p in defect_phases]
assert winding == [-1, 0]
defect_path_change = np.max(np.abs(unwrap_plane(defect_phases[0], 0)
                                   - unwrap_plane(defect_phases[0], 1)))
assert abs(defect_path_change - TWO_PI) < 1e-6

# Reference cell chosen too large by a small fraction.
cell_error = 0.005
G_wrong = G / (1 + cell_error)
_, u_wrong = recover(wrapped_phases(image, G_wrong), G_wrong)
ramp_test = u_wrong - ((1 + cell_error) * u_found - cell_error * positions)
ramp_test -= np.mean(ramp_test, axis=(0, 1))
assert largest(ramp_test) < 5e-4

# Internal shift of alternate columns: the map reads the mean column shift.
internal_shift = np.array([0.0, 0.02])
shifted = render(sites + (n1 % 2)[:, None] * internal_shift)
_, u_internal = recover(wrapped_phases(shifted, G), G)
false_shift = np.mean(u_internal, axis=(0, 1))
assert largest(u_internal - internal_shift / 2) < 1e-4

# Counting noise at one pixel: random sampling against the covariance formula.
mean_count = 20.0
perfect = render(sites)
mean_intensity = abs(np.linalg.det(G)) * TWO_PI * spot_width**2
patch = (slice(size // 2 - 60, size // 2 + 61),) * 2
expected = (perfect[patch] * mean_count / mean_intensity).ravel()
px, py = X[patch].ravel(), Y[patch].ravel()
kernel = np.exp(-(px**2 + py**2) / (2 * filter_width**2))
kernel /= kernel.sum()
columns = []
for g in G:
    theta = TWO_PI * (g[0] * px + g[1] * py)
    columns += [kernel * np.cos(theta), -kernel * np.sin(theta)]
weights = np.array(columns).T
rng = np.random.default_rng(7)
samples = []
for _ in range(15):
    counts = rng.poisson(expected, (100, expected.size)).astype(float)
    samples.append(counts @ weights)
samples = np.concatenate(samples)
noise_phases = np.arctan2(samples[:, 1::2], samples[:, 0::2])
noise_u = -noise_phases @ G_inverse.T / TWO_PI


def harmonic(g):
    return mean_count * np.exp(-2 * np.pi**2 * spot_width**2 * np.dot(g, g))


kernel_sum = pixel**2 / (4 * np.pi * filter_width**2)
phase_cov = np.array([[kernel_sum * (harmonic(g - h) - harmonic(g + h))
                       / (2 * harmonic(g) * harmonic(h)) for h in G] for g in G])
u_cov = G_inverse @ phase_cov @ G_inverse.T / TWO_PI**2
phase_std, u_std = np.sqrt(np.diag(phase_cov)), np.sqrt(np.diag(u_cov))
correlation = phase_cov[0, 1] / (phase_std[0] * phase_std[1])
sampled_correlation = np.corrcoef(noise_phases.T)[0, 1]
assert np.allclose(noise_phases.std(axis=0), phase_std, rtol=0.08)
assert np.allclose(noise_u.std(axis=0), u_std, rtol=0.08)
assert abs(sampled_correlation - correlation) < 0.10

# Round estimates of two instrument effects left out of the image.
drift_rate, frame_time = 0.2, 10.0
drift = drift_rate * frame_time / 60
thickness, tilt_change = 20.0, 1.0
tilt_shift = thickness * tilt_change * 1e-3 / 2
gradients = [np.gradient(u_true[..., c], pixel, axis=d)
             for c in range(2) for d in range(2)]
cosine = G[0] @ G[1] / (np.linalg.norm(G[0]) * np.linalg.norm(G[1]))


def show(label, values, unit, digits=4):
    text = ", ".join(f"{v:.{digits}f}" for v in np.atleast_1d(values))
    print(f"{label}: {text} {unit}".rstrip())


show("Rough cell edge", cell_edge, "nm", 2)
show("Pixel", pixel, "nm", 2)
print(f"Image: {size} x {size} pixels")
show("Image side", size * pixel, "nm", 2)
show("Margin cut from each side", margin * pixel, "nm", 2)
show("Spot standard deviation", spot_width, "nm", 2)
show("Filter standard deviation", filter_width, "nm", 2)
show("Bump amplitude x, y", bump_amplitude, "nm", 2)
show("Bump width", bump_width, "nm", 1)
show("g1 x, y", G[0], "1/nm")
show("g2 x, y", G[1], "1/nm")
show("Fringe spacing", 1 / np.linalg.norm(G[0]), "nm")
show("Angle between g1 and g2", np.degrees(np.arccos(cosine)), "degrees", 2)
show("Determinant of G", np.linalg.det(G), "1/nm^2")
show("Condition number of G", np.linalg.cond(G), "")
show("Lattice vector a1 x, y", a1, "nm")
show("Lattice vector a2 x, y", a2, "nm")
show("Largest true displacement-gradient component",
     100 * max(np.max(np.abs(d)) for d in gradients), "%", 2)
show("Sample pixel x, y", positions[pi_, pj_], "nm", 2)
show("Sample wrapped phases P1, P2", wrapped_pair, "rad")
show("Sample unwrapped phases P1, P2", phase_pair, "rad")
show("Sample displacement without unwrapping x, y", u_without_unwrap, "nm")
show("Sample recovered displacement x, y", u_found[pi_, pj_], "nm", 5)
show("Sample true displacement x, y", u_true[pi_, pj_], "nm", 5)
show("Sample predicted filter bias x, y", bias[pi_, pj_], "nm", 5)
print(f"Phase residues in main image, both reflections: {residue_count}")
show("Largest recovery error", largest(error), "nm", 5)
show("Largest recovery error, converted", 1000 * largest(error), "pm", 2)
show("RMS recovery error", rms(error), "nm", 6)
show("RMS error after subtracting predicted bias", rms(error - bias), "nm", 6)
show("RMS error if original position is assumed", rms(position_error), "nm", 6)
print(f"Dislocation winding numbers for g1, g2: {winding[0]}, {winding[1]}")
show("Dislocation: unwrapping path difference", defect_path_change, "rad")
show("Reference cell error", 100 * cell_error, "%", 2)
show("False displacement across cropped side from cell error",
     cell_error * (positions[-1, 0, 0] - positions[0, 0, 0]), "nm")
show("Largest deviation from reference-error formula", largest(ramp_test), "nm", 6)
show("Internal shift of alternate columns x, y", internal_shift, "nm", 3)
show("Recovered mean column shift x, y", false_shift, "nm", 5)
show("Mean count per pixel", mean_count, "", 0)
show("Phase noise, formula P1, P2", phase_std, "rad", 5)
show("Phase noise, sampled P1, P2", noise_phases.std(axis=0), "rad", 5)
show("Phase noise correlation, formula", correlation, "", 3)
show("Phase noise correlation, sampled", sampled_correlation, "", 3)
show("Displacement noise, formula x, y", u_std, "nm", 6)
show("Displacement noise, sampled x, y", noise_u.std(axis=0), "nm", 6)
print(f"Noise samples: {len(samples)}")
show("Assumed drift rate", drift_rate, "nm/min", 1)
show("Assumed frame time", frame_time, "s", 0)
show("Drift during one frame", drift, "nm")
show("Apparent gradient along slow-scan axis from drift, line-scanned frame",
     100 * drift / (size * pixel), "%", 3)
show("Assumed film thickness along the beam", thickness, "nm", 0)
show("Assumed tilt change across image", tilt_change, "mrad", 0)
show("Shift of column midpoint from tilt change", tilt_shift, "nm", 3)
print("PASS")
```

Output:

```
Rough cell edge: 0.51 nm
Pixel: 0.04 nm
Image: 1024 x 1024 pixels
Image side: 40.96 nm
Margin cut from each side: 3.20 nm
Spot standard deviation: 0.06 nm
Filter standard deviation: 0.60 nm
Bump amplitude x, y: 0.30, 0.10 nm
Bump width: 6.0 nm
g1 x, y: 2.7730, 1.9608 1/nm
g2 x, y: -2.7730, 1.9608 1/nm
Fringe spacing: 0.2944 nm
Angle between g1 and g2: 109.47 degrees
Determinant of G: 10.8744 1/nm^2
Condition number of G: 1.4142
Lattice vector a1 x, y: 0.1803, 0.2550 nm
Lattice vector a2 x, y: -0.1803, 0.2550 nm
Largest true displacement-gradient component: 3.13 %
Sample pixel x, y: 2.00, 1.00 nm
Sample wrapped phases P1, P2: 0.2114, -2.5287 rad
Sample unwrapped phases P1, P2: -6.0718, 3.7545 rad
Sample displacement without unwrapping x, y: -0.0786, 0.0940 nm
Sample recovered displacement x, y: 0.28199, 0.09405 nm
Sample true displacement x, y: 0.28473, 0.09491 nm
Sample predicted filter bias x, y: -0.00274, -0.00089 nm
Phase residues in main image, both reflections: 0
Largest recovery error: 0.00317 nm
Largest recovery error, converted: 3.17 pm
RMS recovery error: 0.000675 nm
RMS error after subtracting predicted bias: 0.000015 nm
RMS error if original position is assumed: 0.001914 nm
Dislocation winding numbers for g1, g2: -1, 0
Dislocation: unwrapping path difference: 6.2832 rad
Reference cell error: 0.50 %
False displacement across cropped side from cell error: 0.1726 nm
Largest deviation from reference-error formula: 0.000050 nm
Internal shift of alternate columns x, y: 0.000, 0.020 nm
Recovered mean column shift x, y: 0.00000, 0.01000 nm
Mean count per pixel: 20
Phase noise, formula P1, P2: 0.00662, 0.00662 rad
Phase noise, sampled P1, P2: 0.00663, 0.00651 rad
Phase noise correlation, formula: -0.232
Phase noise correlation, sampled: -0.268
Displacement noise, formula x, y: 0.000298, 0.000333 nm
Displacement noise, sampled x, y: 0.000300, 0.000323 nm
Noise samples: 1500
Assumed drift rate: 0.2 nm/min
Assumed frame time: 10 s
Drift during one frame: 0.0333 nm
Apparent gradient along slow-scan axis from drift, line-scanned frame: 0.081 %
Assumed film thickness along the beam: 20 nm
Assumed tilt change across image: 1 mrad
Shift of column midpoint from tilt change: 0.010 nm
PASS
```
